\section*{Turn-on delay of a diode laser, with and without prebias}

\section{The problem}

A diode laser has threshold current $I_{\rm th}$. Its current has been held at a value $I_b<I_{\rm th}$ long enough for the device to settle. At $t=0$ the current jumps to $I=2I_{\rm th}$. How long does the carrier density take to reach threshold, (a) from zero bias, $I_b=0$, and (b) from ninety percent prebias, $I_b=0.9\,I_{\rm th}$? By what factor does the prebias shorten the delay?

The active region has volume $V=300\times2\times0.05\ \mu{\rm m}^3=3.0\times10^{-11}\ {\rm cm}^3$. The threshold carrier density is $N_{\rm th}=2.0\times10^{18}\ {\rm cm}^{-3}$ and the carrier lifetime is $\tau=2.0$ ns, taken as constant. All the current is assumed to enter the active region, where the carriers are spread uniformly, and the current step is ideal. The elementary charge is $q>0$.

At steady state below threshold, injection balances recombination:
\begin{equation}
\frac{I_b}{qV}=\frac{N_b}{\tau},\qquad
\frac{I_{\rm th}}{qV}=\frac{N_{\rm th}}{\tau}.
\label{steady}
\end{equation}
The second relation gives $I_{\rm th}=qVN_{\rm th}/\tau=4.807$ mA. The drive current is therefore $9.613$ mA and the prebias is $4.326$ mA.

\section{A tempting solution}

To reach threshold, the current must supply the missing charge $qV(N_{\rm th}-N_b)$. Charge divided by current is time, so
\begin{equation}
t_{\rm fill}=\frac{qV(N_{\rm th}-N_b)}{I}
=\tau\,\frac{I_{\rm th}-I_b}{I},
\label{fill}
\end{equation}
where (\ref{steady}) was used to replace $qVN$ by $\tau$ times a current. For $I=2I_{\rm th}$ this gives
\[
I_b=0:\ \tfrac12\tau=1.0\ {\rm ns},\qquad
I_b=0.9I_{\rm th}:\ \tfrac{0.1}{2}\tau=0.10\ {\rm ns}.
\]
The prebias leaves one tenth of the charge to be supplied, and the delay appears to fall by a factor of 10.

\section{Where it fails}

Apply (\ref{fill}) to a drive current of $0.95I_{\rm th}$. It still predicts a finite delay, although by (\ref{steady}) the density then settles at $0.95N_{\rm th}$ and never reaches threshold. The error is that carriers recombine while the region is being filled. Part of the current replaces those losses, and only the rest raises the density.

The size of the error follows from the net filling rate. At $I=2I_{\rm th}$, injection supplies $2N_{\rm th}/\tau$. In the prebiased laser, recombination removes $0.9N_{\rm th}/\tau$ at the start and $N_{\rm th}/\tau$ at threshold, so the net rate falls from $1.1N_{\rm th}/\tau$ to $1.0N_{\rm th}/\tau$. The missing $0.1N_{\rm th}$ must take between $0.1\tau/1.1=0.18$ ns and $0.1\tau/1.0=0.20$ ns, about twice the tempting value. From zero bias the net rate starts at the full $2N_{\rm th}/\tau$ and falls to half of that, so the relative error is smaller. In relative terms, neglecting recombination thus flatters the prebiased laser most.

\section{The right solution}

Below threshold, stimulated emission is neglected for now, and the density obeys
\begin{equation}
\frac{dN}{dt}=\frac{I}{qV}-\frac{N}{\tau}.
\label{carrier}
\end{equation}
Let $N_\infty=I\tau/(qV)$ be the density at which the right-hand side vanishes. Then $dN/dt=(N_\infty-N)/\tau$. The difference $D=N_\infty-N$ satisfies $dD/dt=-dN/dt=-D/\tau$, because $N_\infty$ is constant after the step. Hence $D(t)=D(0)e^{-t/\tau}$ with $D(0)=N_\infty-N_b$, and
\begin{equation}
N(t)=N_\infty-(N_\infty-N_b)\,e^{-t/\tau}.
\end{equation}
The delay $t_d$ is defined by $N(t_d)=N_{\rm th}$:
\[
(N_\infty-N_b)e^{-t_d/\tau}=N_\infty-N_{\rm th}
\quad\Rightarrow\quad
e^{t_d/\tau}=\frac{N_\infty-N_b}{N_\infty-N_{\rm th}}.
\]
Each density equals $\tau/(qV)$ times its current, and this common factor cancels. Taking the logarithm gives
\begin{equation}
\boxed{\,t_d=\tau\ln\frac{I-I_b}{I-I_{\rm th}}\,},\qquad I>I_{\rm th}>I_b .
\label{delay}
\end{equation}

For $I=2I_{\rm th}$ the denominator is $I_{\rm th}$, and
\begin{align}
\text{(a)}\quad t_d&=\tau\ln 2=2.0\times0.6931=1.386\ {\rm ns},\\
\text{(b)}\quad t_d&=\tau\ln 1.1=2.0\times0.09531=0.1906\ {\rm ns}=190.6\ {\rm ps}.
\end{align}
The prebias shortens the carrier delay by a factor $\ln2/\ln1.1=7.27$, whatever the value of $\tau$. Result (b) lies between the two limits found above.

The saving is $1.3863-0.1906=1.1957$ ns. It has a simple meaning. With the same drive current, the density starting from zero passes through $0.9N_{\rm th}$ on its way up, and from there it follows the same curve as the prebiased laser. The saving is the time needed to reach that point, $\tau\ln(2/1.1)$.

\subsection*{Limits}

Write (\ref{delay}) as $t_d=\tau\ln(1+x)$ with $x=(I_{\rm th}-I_b)/(I-I_{\rm th})$.
\begin{itemize}
\item As $I_b\to I_{\rm th}$, $x\to0$ and the carrier delay vanishes.
\item As $I\to I_{\rm th}$ from above with $I_b$ fixed, $x\to\infty$ and the delay diverges logarithmically: as the density nears threshold, almost all the current is spent on replacing losses.
\item For $I\gg I_{\rm th}$, $x$ is small, $\ln(1+x)\approx x$, and $I-I_{\rm th}\approx I$. Then $t_d\approx\tau(I_{\rm th}-I_b)/I$, which is the tempting formula (\ref{fill}). It holds when the drive is so strong that few carriers recombine during filling. Twice threshold is not in that regime.
\end{itemize}

\section{When does the light appear?}

At threshold the gain just balances the cavity loss, but the mode still holds few photons. Let $S$ be the photon number, $\tau_p$ the photon lifetime and $G$ the stimulated emission rate per photon. For one mode,
\begin{align}
\frac{dN}{dt}&=\frac{I}{qV}-\frac N\tau-\frac{GS}{V},&
\frac{dS}{dt}&=\Big(G-\frac1{\tau_p}\Big)S+\beta\frac{VN}{\tau},
\label{coupled}
\end{align}
with $G=\Gamma v_g a(N-N_{\rm tr})$. Here $\Gamma=0.06$ is the confinement factor, $a=1.0\times10^{-15}\ {\rm cm}^2$ the gain slope, $N_{\rm tr}=1.2\times10^{18}\ {\rm cm}^{-3}$ the transparency density, $v_g=c/3.6$ the group velocity, and $\beta=3\times10^{-5}$ the fraction of recombination that emits into the mode. The condition $G(N_{\rm th})=1/\tau_p$ gives $\tau_p=2.50$ ps.

Count time $t'$ from the threshold crossing. There (\ref{carrier}) gives $dN/dt=(I-I_{\rm th})/(qV)$, whatever the bias was. To first order in $t'$ the net growth rate is therefore
\begin{equation}
G-\frac1{\tau_p}\approx\kappa t',\qquad
\kappa=\Gamma v_g a\,\frac{I-I_{\rm th}}{qV}.
\end{equation}
At $I=2I_{\rm th}$ the last fraction is $N_{\rm th}/\tau=1.0\times10^{18}\ {\rm cm}^{-3}\,{\rm ns}^{-1}$, and $\kappa\approx500\ {\rm ns}^{-2}$. The spontaneous rate is nearly constant near threshold, $R_s=\beta VN_{\rm th}/\tau=900\ {\rm ns}^{-1}$. The photon equation becomes $dS/dt'=\kappa t'S+R_s$. Multiplying by $e^{-\kappa t'^2/2}$ turns it into
\[
\frac{d}{dt'}\Big(S\,e^{-\kappa t'^2/2}\Big)=R_s\,e^{-\kappa t'^2/2}.
\]
The Gaussian on the right has width $1/\sqrt\kappa\approx0.045$ ns. Even the prebiased laser starts 0.19 ns before threshold, more than four widths away, so the integral may begin at $-\infty$ and the photons present at the start may be dropped. Several widths after threshold the upper limit may be set to $+\infty$. The integral is then $\sqrt{2\pi/\kappa}$, and
\begin{equation}
S(t')\approx R_s\sqrt{\frac{2\pi}{\kappa}}\;e^{\kappa t'^2/2}.
\end{equation}
The prefactor is about $900\times0.112\approx101$ photons.

Once the light has settled, the gain is clamped near $1/\tau_p$, and the excess current feeds the mode: $S_\infty=(I-I_{\rm th})\tau_p/q=7.5\times10^4$. Before settling, the light overshoots this level. Define the appearance of light by the first time at which $S=S_\infty/2$. Solving for $t'$ gives the lag
\begin{equation}
t_{\rm lag}\approx\left[\frac2\kappa\ln\frac{S_\infty/2}{R_s\sqrt{2\pi/\kappa}}\right]^{1/2}
\approx\left[\frac{2\times5.92}{500}\right]^{1/2}{\rm ns}=0.154\ {\rm ns}.
\end{equation}

Numerical integration of (\ref{coupled}), started from the steady state at each bias, gives a lag of 0.157 ns in both cases. The small excess over the estimate comes largely from the slowing rise of $N$: with (\ref{carrier}), the growth exponent is $\kappa(t'^2/2-t'^3/6\tau)$ to next order, which lengthens the lag by the fraction $t'/(6\tau)\approx1.3\%$, or 0.002 ns. The estimate also ignores the depletion of carriers by stimulated emission near the end, which slows the rise of $N$ further.

The same integration tests (\ref{delay}). The density crosses $N_{\rm th}$ at 1.3863 ns and 0.1908 ns, against 1.3863 ns and 0.1906 ns from the formula. Stimulated emission before threshold is indeed weak: at the crossing the mode holds about half of the 101 photons, and they remove some $50/\tau_p\approx2\times10^4$ carriers per ns, while recombination removes $3\times10^7$.

The light thus reaches half its steady level after 1.543 ns from zero bias and 0.348 ns with prebias, a ratio of 4.4 instead of 7.3. Raising the bias towards threshold removes the carrier delay but not the build-up of light.

\section{How constant is the lifetime?}

In a real laser the recombination rate per volume is better described by
\begin{equation}
R(N)=AN+BN^2+CN^3,
\end{equation}
for defect, radiative and Auger recombination. Take $A=1.0\times10^8\ {\rm s}^{-1}$, $B=1.0\times10^{-10}\ {\rm cm}^3/{\rm s}$ and $C=5.0\times10^{-29}\ {\rm cm}^6/{\rm s}$. At threshold
\[
\frac{R}{N}=A+BN_{\rm th}+CN_{\rm th}^2=(1+2+2)\times10^8\ {\rm s}^{-1},
\]
which is the lifetime of 2.0 ns used so far, so $I_{\rm th}$ is unchanged. Small changes of density are governed instead by the derivative,
\[
\frac1{\tau'}=R'(N_{\rm th})=A+2BN_{\rm th}+3CN_{\rm th}^2=(1+4+6)\times10^8\ {\rm s}^{-1},
\]
so the differential lifetime is $\tau'=0.909$ ns.

For the prebiased laser put $N=N_{\rm th}-\delta$ with $\delta$ small. Then $R(N)\approx I_{\rm th}/(qV)-\delta/\tau'$, and $dN/dt=I/(qV)-R(N)$ becomes
\[
\frac{d\delta}{dt}=-\frac{I-I_{\rm th}}{qV}-\frac{\delta}{\tau'},\qquad
\delta(0)=\tau'\,\frac{I_{\rm th}-I_b}{qV}.
\]
The initial value follows from $R(N_b)=I_b/(qV)$. This is the earlier problem with $\tau'$ in place of $\tau$, so
\begin{equation}
t_d\approx\tau'\ln\frac{I-I_b}{I-I_{\rm th}}=0.909\times0.0953=0.087\ {\rm ns}.
\end{equation}
Numerical evaluation of $t_d=\int_{N_b}^{N_{\rm th}}dN/[I/(qV)-R(N)]$ gives 0.090 ns. It is slightly longer because $R'$ is smaller, and the local differential lifetime longer, below threshold.

From zero bias the same integral gives 1.243 ns. At densities below threshold $R(N)$ is less than $N/\tau$, so filling is faster than the constant lifetime allows. With prebias the main cause is different: the bias current holds the density closer to threshold than $0.9N_{\rm th}$, so less remains to be filled. Relative to the $R(N)$ results, the constant lifetime overestimates the delay by about 12\% from zero bias, but by a factor of 2.1 with prebias. For the half-light delays with $R(N)$, the rate $N/\tau$ is replaced by $R(N)$ in both equations (\ref{coupled}). The delays in ns, all at $I=2I_{\rm th}$, are:

\begin{center}
\begin{tabular}{lccc}
 & zero bias & prebias & ratio\\
carriers, constant $\tau$ & 1.386 & 0.191 & 7.3\\
half light, constant $\tau$ & 1.543 & 0.348 & 4.4\\
carriers, $R(N)$ & 1.243 & 0.090 & 14\\
half light, $R(N)$ & 1.403 & 0.249 & 5.6
\end{tabular}
\end{center}

The factor 7.3 is thus a property of the constant-lifetime model and of the definition of delay as a carrier delay.

\section{Comparison with a real device}

The parameters are round values in the rough regime of a 1.55 $\mu$m InGaAsP/InP multi-quantum-well laser. Current leaking past the active region is left out; it would raise the threshold above 4.8 mA. The time carriers need to reach the quantum wells is left out too, and it can matter for the shortest delays. The constant lifetime is a serious simplification for the prebiased carrier delay: with the coefficients above, density-dependent recombination lowers it from 0.19 to 0.09 ns.

The driver matters too. Suppose a current source must first charge a parasitic capacitance of 3 pF. From zero bias the voltage rises by roughly the photon energy over $q$, 0.80 V, plus 0.05 V across a series resistance of 5 $\Omega$. This takes about $3\ {\rm pF}\times0.848\ {\rm V}/9.613\ {\rm mA}=0.26$ ns. With prebias the current through the diode steps up by only $9.613-4.326=5.287$ mA. The voltage across the resistance then rises by 0.026 V. The junction voltage rises by about $(2k_BT/q)\ln(1/0.9)=0.005$ V at 300 K, if the current up to threshold grows as $e^{qV_j/2k_BT}$ with the junction voltage $V_j$. The swing is thus about 0.03 V. That law assumes non-degenerate carriers. At $2\times10^{18}\ {\rm cm}^{-3}$ the electrons are degenerate, and Fermi statistics with an electron mass near $0.05m_0$ give about 0.011 V for a rise from $0.9N_{\rm th}$ to $N_{\rm th}$. The swing is then closer to 0.04 V, and the charging time below remains about 0.02 ns. Since the bias current already flows through the diode, only the step of 5.287 mA is available to charge the capacitance, which takes about $3\ {\rm pF}\times0.0319\ {\rm V}/5.287\ {\rm mA}=0.02$ ns. For such a driver, prebias has an advantage that (\ref{delay}) does not contain.

Two other effects are small here. If all the energy delivered to the junction during the zero-bias delay stayed in the active region as heat, with a heat capacity of 1.5 J/(cm$^3$\,K), the temperature would rise by 0.24 K. Gain compression, with a coefficient of $1.5\times10^{-17}\ {\rm cm}^3$, lowers the gain by about 0.1\% at half the steady light level.

The operating temperature is a larger concern. Let the threshold current grow as $e^{\Delta T/T_0}$ with $T_0=60$ K, a rough value for this material. A device 20 K warmer has its threshold raised by a factor 1.396. Hold both currents at their old values in mA, and keep $\tau=2.0$ ns for this estimate. In units of the old threshold current, (\ref{delay}) gives
\[
\tau\ln\frac{2}{2-1.396}=2.39\ {\rm ns},\qquad
\tau\ln\frac{2-0.9}{2-1.396}=1.20\ {\rm ns}.
\]
The prebias is now only 64\% of threshold, and the gain from it has shrunk from a factor of 7.3 to 2.0. These numbers belong to the constant lifetime. With $R(N)$ unchanged and the threshold density raised to give the same threshold current, the delays are 1.65 and 0.49 ns, and the factor falls from 14 to 3.3. If the bias instead followed the threshold, at $0.9\times1.396=1.256$ old threshold currents, the delay at the same drive would be $\tau\ln[(2-1.256)/(2-1.396)]=0.42$ ns. In this fixed-lifetime estimate, letting the bias follow the threshold current recovers much of what the warming costs.

Equations (\ref{coupled}) are deterministic and describe a single mode. In a real laser the light grows from random spontaneous emission, so the turn-on time varies from pulse to pulse, and the delays found here do not describe that jitter. For one mode the seed is exponentially distributed about its mean of 101 photons, and a seed $u$ times the mean shifts the lag by about $-\ln u/(\kappa t_{\rm lag})$, with $\kappa t_{\rm lag}\approx77\ {\rm ns}^{-1}$. The average turn-on therefore comes about $0.577/77\approx0.007$ ns later than the half-light delays above, with a spread of about $1.28/77\approx0.017$ ns. The values behind these estimates are listed in the numerical output below.

\section*{Computed results}
\begin{verbatim}
active length, width: 300, 2 um
active thickness: 0.05 um
active volume: 3.00e-11 cm^3
threshold density: 2.00e+18 cm^-3
transparency density: 1.20e+18 cm^-3
A: 1.0e+08 s^-1
B: 1.0e-10 cm^3/s
C: 5.0e-29 cm^6/s
lifetime tau at threshold: 2.000 ns
threshold current: 4.807 mA
drive current: 9.613 mA
90% prebias current: 4.326 mA
ln 2, ln 1.1: 0.6931, 0.09531
delay, zero bias: 1.3863 ns
delay, 90% prebias: 0.1906 ns = 190.6 ps
delay saved by prebias: 1.1957 ns
ratio of delays: 7.273
rate eqs, carriers, zero bias: 1.3863 ns
rate eqs, carriers, prebias: 0.1908 ns
confinement factor: 0.06
gain slope: 1.0e-15 cm^2
group index: 3.6
spontaneous fraction beta: 3.0e-05
cavity loss = modal gain: 48.0 cm^-1
photon lifetime: 2.502 ps
steady photon number: 7.505e+04
light lag, zero bias: 0.1569 ns
light lag, prebias: 0.1569 ns
light lag, estimate: 0.1539 ns
half-light delay, zero bias: 1.5433 ns
half-light delay, prebias: 0.3477 ns
ratio of half-light delays: 4.438
differential lifetime: 0.9091 ns
R(N) carrier delay, zero bias: 1.2432 ns
R(N) carrier delay, prebias: 0.0896 ns
tau' ln 1.1: 0.0866 ns
constant tau / R(N), zero bias: 1.115
constant tau / R(N), prebias: 2.127
R(N) half-light, zero bias: 1.4028 ns
R(N) half-light, prebias: 0.2494 ns
R(N) half-light ratio: 5.626
capacitance, series R: 3.0 pF, 5.0 ohm
voltage swing, zero bias: 0.848 V
voltage swing, prebias: 0.0319 V
charging time, zero bias: 0.265 ns
charging time, prebias: 0.0181 ns
heat capacity: 1.5 J/(cm^3 K)
self-heating bound, zero bias: 0.237 K
compression coefficient: 1.5e-17 cm^3
gain compression at half light: 0.113 %
warming, T0: 20 K, 60 K
threshold factor when warm: 1.3956
prebias / warm threshold: 0.6449
warm delay, zero bias: 2.3934 ns
warm delay, same prebias: 1.1977 ns
warm ratio of delays: 1.998
\end{verbatim}
